\section*{Mobility of a non-degenerate electron gas with an energy-dependent relaxation time}

The electrons have charge $-e$ with $e>0$ and occupy a spin-degenerate, isotropic, parabolic band in three dimensions, $E=\hbar^2k^2/2m$, with $E$ measured from the band edge. Their velocity is $\mathbf v=\hbar\mathbf k/m$. A weak uniform electric field $\mathcal F$ points along $+x$, and the gas is homogeneous and in a steady state. The equilibrium occupation has the Boltzmann form $f_0=A\,e^{-E/kT}$, where $k$ in the product $kT$ is Boltzmann's constant. Angle brackets denote the average over the equilibrium population,
\begin{equation}
\langle Q\rangle=\frac{\sum_{\mathbf k}Q\,f_0}{\sum_{\mathbf k}f_0}
=\frac{\int_0^\infty Q(E)\,E^{1/2}e^{-E/kT}\,dE}{\int_0^\infty E^{1/2}e^{-E/kT}\,dE},
\label{eq:avg}
\end{equation}
where the second form holds for a quantity $Q$ that depends on energy alone. The mobility $\mu$ is the magnitude of the drift velocity divided by $\mathcal F$, to first order in the field.

\subsection*{Problem 1. Which average of the relaxation time sets the mobility?}

Collisions restore equilibrium at the rate $-(f-f_0)/\tau(E)$. Find $\mu$ for a general function $\tau(E)$.

\paragraph{Solution.} The force on an electron is $-e\mathcal F$, so the steady-state Boltzmann equation is
\begin{equation}
-\frac{e\mathcal F}{\hbar}\frac{\partial f}{\partial k_x}=-\frac{f-f_0}{\tau(E)} .
\end{equation}
Write $f=f_0+f_1$ with $f_1$ of first order in $\mathcal F$. To this order $f_0$ replaces $f$ on the left. Since $\partial f_0/\partial k_x=-\hbar v_xf_0/kT$,
\begin{equation}
f_1=-\frac{e\mathcal F\,\tau(E)\,v_x}{kT}\,f_0 .
\label{eq:f1}
\end{equation}
This correction is odd in $v_x$ and leaves the electron density unchanged. The equilibrium part carries no current, so the drift velocity is
\begin{equation}
v_{\rm d}=\frac{\sum_{\mathbf k}v_xf_1}{\sum_{\mathbf k}f_0}
=-\frac{e\mathcal F}{kT}\langle\tau v_x^2\rangle .
\end{equation}
On a sphere of constant energy the angular average of $v_x^2$ is $v^2/3=2E/3m$. Therefore
\begin{equation}
v_{\rm d}=-\frac{2e\mathcal F}{3m\,kT}\langle E\tau\rangle .
\end{equation}
Equation \eqref{eq:avg} gives $\langle E\rangle=\frac32kT$, and hence
\begin{equation}
\mu=\frac{e\bar\tau}{m},\qquad
\bar\tau=\frac{\langle E\tau\rangle}{\langle E\rangle}.
\label{eq:mu}
\end{equation}
The minus sign in $v_{\rm d}$ means that the electrons drift against the field. The bar marks an average weighted with energy, as distinct from the population average $\langle\tau\rangle$.

\subsection*{Problem 2. Power-law relaxation times}

Let $\tau(E)=\tau_0(E/kT)^s$ with $s>-\frac52$. Evaluate $\bar\tau$, in particular for $s=-\frac12$ and $s=\frac32$, and compare it with $\langle\tau\rangle$.

\paragraph{Solution.} With $x=E/kT$, equations \eqref{eq:avg} and \eqref{eq:mu} become
\begin{equation}
\bar\tau=\tau_0\,
\frac{\int_0^\infty x^{s+3/2}e^{-x}\,dx}{\int_0^\infty x^{3/2}e^{-x}\,dx}
=\tau_0\,\frac{\Gamma(s+\frac52)}{\Gamma(\frac52)} .
\label{eq:gamma}
\end{equation}
The condition on $s$ makes the upper integral converge at $x=0$. With $\Gamma(\frac52)=\frac34\sqrt\pi$, $\Gamma(2)=1$ and $\Gamma(4)=6$,
\begin{equation}
\bar\tau=\frac{4}{3\sqrt\pi}\,\tau_0\quad(s=-\tfrac12),\qquad
\bar\tau=\frac{8}{\sqrt\pi}\,\tau_0\quad(s=\tfrac32).
\label{eq:cases}
\end{equation}
The two prefactors are 0.752 and 4.51.

The population average has one power of $x$ less in both integrals, so for $s>-\frac32$ it is $\langle\tau\rangle=\tau_0\Gamma(s+\frac32)/\Gamma(\frac32)$. The recursion $\Gamma(z+1)=z\Gamma(z)$ then gives
\begin{equation}
\bar\tau=\left(1+\frac{2s}{3}\right)\langle\tau\rangle .
\end{equation}
For $s=-\frac12$ the transport average is two thirds of the population average, because the energy weight favours the electrons with the shorter relaxation times. For $s=\frac32$ it is twice the population average.

\subsection*{Problem 3. Acoustic scattering gives $s=-\frac12$}

A dilatation $\Delta(\mathbf r)=\nabla\cdot\mathbf u$ of the lattice shifts the band edge by $D\Delta$. Treat the longitudinal waves as a classical elastic medium of modulus $c_l$ in thermal equilibrium, and the strain as static during a collision. Find $\tau(E)$ for scattering within the band.

\paragraph{Solution.} Expand $\Delta=\sum_{\mathbf q}\Delta_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}$ in a volume $V$. The elastic energy is
\begin{equation}
\int\tfrac12c_l\Delta^2\,d^3r=\tfrac12c_lV\sum_{\mathbf q}|\Delta_{\mathbf q}|^2 .
\end{equation}
Because $\Delta$ is real, $\Delta_{-\mathbf q}=\Delta_{\mathbf q}^*$. The pair $\pm\mathbf q$ thus contributes $c_lV|\Delta_{\mathbf q}|^2$ and has two real coordinates. Equipartition assigns $\frac12kT$ to each, so the thermal mean is
\begin{equation}
\overline{|\Delta_{\mathbf q}|^2}=\frac{kT}{c_lV}.
\label{eq:strain}
\end{equation}
The matrix element between plane waves $\mathbf k$ and $\mathbf k'=\mathbf k+\mathbf q$ is $D\Delta_{\mathbf q}$. Its mean square does not depend on $\mathbf q$, so an electron is scattered with equal probability to all points of its energy surface. In the collision integral the incoming terms, proportional to the sum of $f_1(\mathbf k')$ over that surface, cancel because $f_1$ is odd. What remains is $-f_1/\tau$, with $1/\tau$ equal to the total scattering rate.

The potential conserves spin. The density of final states per volume for one spin is
\begin{equation}
g_1(E)=\frac{(2m)^{3/2}E^{1/2}}{4\pi^2\hbar^3},
\end{equation}
and Fermi's golden rule gives
\begin{equation}
\frac1{\tau(E)}=\frac{2\pi}{\hbar}\,\frac{D^2kT}{c_l}\,g_1(E).
\label{eq:rate}
\end{equation}
The rate grows as $E^{1/2}$, hence $s=-\frac12$ and
\begin{equation}
\tau_0=\frac{2\pi\hbar^4c_l}{(2m)^{3/2}D^2(kT)^{3/2}} .
\label{eq:tau0}
\end{equation}

\subsection*{Problem 4. Mobility and mean free path}

Combine the results into a formula for the acoustic mobility, and express it through the mean free path $\ell=v\tau$.

\paragraph{Solution.} Inserting \eqref{eq:tau0} and the first case of \eqref{eq:cases} into \eqref{eq:mu} gives
\begin{equation}
\mu=\frac{4}{3\sqrt\pi}\frac{e\tau_0}{m}
=\frac{2\sqrt{2\pi}}{3}\,\frac{e\hbar^4c_l}{m^{5/2}D^2(kT)^{3/2}} .
\label{eq:final}
\end{equation}
If $m$, $D$ and $c_l$ do not change with temperature, $\mu\propto T^{-3/2}$. Since $v\propto E^{1/2}$ and $\tau\propto E^{-1/2}$, all electrons share the mean free path
\begin{equation}
\ell=\tau_0\sqrt{\frac{2kT}{m}}=\frac{\pi\hbar^4c_l}{m^2D^2kT},
\qquad
\mu=\frac{4e\ell}{3\sqrt{2\pi m\,kT}} .
\label{eq:ell}
\end{equation}
Equation \eqref{eq:f1} then bounds the change of the distribution. Because $|v_x|\tau\le\ell$,
\begin{equation}
\frac{|f_1|}{f_0}\le\frac{e\mathcal F\ell}{kT}
\label{eq:bound}
\end{equation}
at every energy.

\subsection*{Problem 5. A model of pure n-type germanium at liquid-nitrogen temperature}

Apply the theory at $T=$ 77 K and $\mathcal F=$ 1 V/cm. The model has one isotropic band with an assumed mass of 0.2 free-electron masses, an assumed deformation potential $D=$ 10 eV and an assumed electron density $n=$ 10¹³ cm$^{-3}$. Acoustic scattering as in Problem 3 is its sole scattering mechanism. For $c_l$ take the elastic constant $C_{11}=$ 129 GPa of germanium (compiled value, Råsander 2015, temperature not stated), assumed to apply at this temperature and to all directions of $\mathbf q$. Find the mobility, and check the Boltzmann form and the weakness of the field.

\paragraph{Solution.} Equation \eqref{eq:tau0} gives $\tau_0=$ 5.12 ps. The energy-weighted average is $\bar\tau=$ 3.85 ps, and \eqref{eq:final} yields
\begin{center}
$\mu=$ 3.39 × 10⁴ cm$^2$/(V\,s).
\end{center}
Using the relaxation time at $E=kT$ in place of the average would give 4.50 × 10⁴ cm$^2$/(V\,s), which is too large by the factor $3\sqrt\pi/4=$ 1.33.

To check the statistics, normalize $f_0$ to the density. Summing over both spins,
\begin{equation}
n=2\int_0^\infty g_1(E)\,A\,e^{-E/kT}\,dE=A\,N_c,\qquad
N_c=2\left(\frac{m\,kT}{2\pi\hbar^2}\right)^{3/2}.
\end{equation}
The largest occupation, at the band edge, is $A=n/N_c=$ 3.43 × 10⁻⁵. The factor $1-f_0$ therefore differs from 1 by no more than this amount, and the Boltzmann form is consistent with the chosen density.

To check the field, use the mean free path from \eqref{eq:ell}, $\ell=$ 553 nm. The bound \eqref{eq:bound} is $e\mathcal F\ell/kT=$ 0.00834, so the first-order correction is a small fraction of $f_0$ at all energies. The drift speed is $\mu\mathcal F=$ 339 m/s, directed against the field.

The value of $\mu$ belongs to the model, since it rests on the assumed $m$ and $D$. By \eqref{eq:final}, doubling $D$ at fixed $m$ would divide it by four. The factor $4/(3\sqrt\pi)$ depends on neither parameter: it follows from the parabolic band, Boltzmann statistics and $s=-\frac12$.